Dear colleague,

When the excited state of a defect is an orbital triplet coupled strongly to trigonal modes, or equally to tetragonal and trigonal modes, a tetragonal or trigonal strain or an orbital angular momentum acts on it with a reduced strength. The reduction factors (Ham factors) have simple limits, and I derive them here for these two cases. The second case then serves as a model of the excited state of the F⁺ centre in CaO.

## 1. Model and conventions

The electronic states are three real, p-like orbitals $|x\rangle,|y\rangle,|z\rangle$ at a site of cubic symmetry. Spin is left out. The modes have one common frequency $\omega$ and dimensionless coordinates with $[q_k,p_l]=i\delta_{kl}$. The coupling is linear:

$$H=\hbar\omega\Big[\tfrac12\sum_k(p_k^2+q_k^2)-g\sum_k q_k\Lambda_k\Big],\qquad g>0 .$$

The electronic matrices are

- for the $e$ modes, $\Lambda_\theta=\mathrm{diag}(-\tfrac12,-\tfrac12,1)$ and $\Lambda_\varepsilon=\tfrac{\sqrt3}{2}\,\mathrm{diag}(1,-1,0)$;
- for the $t_2$ modes, $\Lambda_\xi=\tfrac{\sqrt3}{2}(|y\rangle\langle z|+|z\rangle\langle y|)$, with $\Lambda_\eta$ and $\Lambda_\zeta$ following by cyclic permutation.

They satisfy $\mathrm{Tr}\,\Lambda_k\Lambda_l=\tfrac32\delta_{kl}$, so a common $g$ is what I mean by equal coupling. The model $T\otimes t_2$ keeps $\xi,\eta,\zeta$ ($N=3$ modes). The model $T\otimes d$ keeps all five ($N=5$).

Let $|X\rangle,|Y\rangle,|Z\rangle$ be a vibronic triplet that transforms like $x,y,z$. The product of the triplet representation with itself contains $A_1$, $E$, $T_1$ and $T_2$ once each. By the Wigner–Eckart theorem an electronic operator $O$ of symmetry $\Gamma$ therefore obeys

$$\langle I|O|J\rangle=K(\Gamma)\,\langle i|O|j\rangle .$$

One operator of each kind suffices to find $K$:

| $\Gamma$ | operator | electronic element |
|---|---|---|
| $E$ | $\Lambda_\theta$ | $\langle z\vert\Lambda_\theta\vert z\rangle=1$ |
| $T_2$ | $O_\xi=\vert y\rangle\langle z\vert+\vert z\rangle\langle y\vert$ | $\langle y\vert O_\xi\vert z\rangle=1$ |
| $T_1$ | $\ell_x=-i(\vert y\rangle\langle z\vert-\vert z\rangle\langle y\vert)$ | $\langle y\vert\ell_x\vert z\rangle=-i$ |

## 2. Where the energy is lowest

At fixed $q$ the electronic matrix is real and symmetric, so its lowest eigenvector can be chosen as a real unit vector $\mathbf n$. Write $|n\rangle=n_x|x\rangle+n_y|y\rangle+n_z|z\rangle$ and $d_k(\mathbf n)=\langle n|\Lambda_k|n\rangle$. For given $\mathbf n$ the potential energy is

$$\hbar\omega\big[\tfrac12|q|^2-g\,q\cdot d\big]=\hbar\omega\big[\tfrac12|q-g\,d|^2-\tfrac12g^2|d|^2\big],$$

which is lowest at $q=g\,d(\mathbf n)$. It remains to maximise $|d(\mathbf n)|^2$.

**Five modes.** The $\Lambda_k$ form an orthogonal basis of the traceless symmetric matrices. Expanding $|n\rangle\langle n|-\tfrac13$ in this basis gives

$$\sum_k d_k(\mathbf n)\Lambda_k=\tfrac12\big(3|n\rangle\langle n|-1\big).\tag{1}$$

Taking the expectation value in $|n'\rangle$, with $c=\mathbf n\cdot\mathbf n'$, gives

$$d(\mathbf n)\cdot d(\mathbf n')=\tfrac12(3c^2-1).\tag{2}$$

For $\mathbf n'=\mathbf n$ this is $|d|^2=1$. Every direction $\mathbf n$ has the same minimum energy, and the minima form a continuous trough.

**Three trigonal modes.** Here

$$|d|^2=3(n_y^2n_z^2+n_z^2n_x^2+n_x^2n_y^2)=\tfrac32\big(1-n_x^4-n_y^4-n_z^4\big)\le1,$$

with equality when $n_x^2=n_y^2=n_z^2=\tfrac13$. Since $\mathbf n$ and $-\mathbf n$ give the same $q$, there are four wells. I label them by

$$\sqrt3\,\mathbf n_i=(1,1,1),\;(1,-1,-1),\;(-1,1,-1),\;(-1,-1,1).$$

For these vectors $d_\theta=d_\varepsilon=0$, so (1) and (2) hold with the three trigonal modes alone.

In both models the minimum lies at $-E_{JT}$ with $E_{JT}=\tfrac12g^2\hbar\omega$.

## 3. Displaced states and localisation

Let $\chi_n(q)=\pi^{-N/4}\exp(-\tfrac12|q-g\,d(\mathbf n)|^2)$ and $\Phi_n=|n\rangle\chi_n$, with $\mathbf n$ pointing to a minimum. The vibrational overlap of two such states follows from (2):

$$\sigma=\langle\chi_n|\chi_{n'}\rangle=e^{-g^2|d-d'|^2/4}=e^{-\frac34g^2(1-c^2)} .$$

The total overlap is $c\,\sigma$. For the Hamiltonian, use that $\chi_{n'}$ is the ground state of the oscillator centred at $g\,d'$:

$$\tfrac12\sum_k(p_k^2+q_k^2)\,\chi_{n'}=\Big(\tfrac N2+g\,q\cdot d'-\tfrac12g^2\Big)\chi_{n'} .$$

With $\langle\chi_n|q|\chi_{n'}\rangle=\tfrac12g\sigma(d+d')$ this gives

$$\frac{\langle\Phi_n|H|\Phi_{n'}\rangle}{\hbar\omega}=e_0\,c\,\sigma+\tfrac12g^2\sigma\sum_k(d_k+d'_k)\big[c\,d'_k-\langle n|\Lambda_k|n'\rangle\big],\qquad e_0=\tfrac N2-\tfrac12g^2 .$$

By (1), $|n\rangle$ is an eigenvector of $\sum_kd_k\Lambda_k$ with eigenvalue 1, and likewise for $\mathbf n'$. The part with $\Lambda_k$ therefore sums to $2c$, while $(d+d')\cdot d'=\tfrac12(1+3c^2)$. Hence

$$\frac{\langle\Phi_n|H|\Phi_{n'}\rangle}{\hbar\omega}=c\,\sigma\Big[e_0-\tfrac34g^2(1-c^2)\Big].\tag{3}$$

In $T\otimes d$ the states $\Phi_x,\Phi_y,\Phi_z$ have $c=0$ pairwise. They are orthogonal, uncoupled, and each has energy $e_0\hbar\omega$. By the variational principle for successive levels, the three lowest levels lie at or below $e_0\hbar\omega$. In $T\otimes t_2$ the four well states have $c=-\tfrac13$ pairwise, so their overlaps and couplings vanish as $g\to\infty$. The four lowest levels then lie below $e_0\hbar\omega$ plus a vanishing amount.

Now put $q=g\,u$. The kinetic energy is non-negative, so each of these levels obeys

$$\Big\langle\tfrac12|u|^2-\sum_ku_k\Lambda_k+\tfrac12\Big\rangle\le\frac{N}{2g^2}+o(g^{-2}).$$

The operator on the left is non-negative. It vanishes where $u=d(\mathbf n)$ is a minimum and the electron is in $|n\rangle$. As $g\to\infty$ the weight of the state outside any fixed neighbourhood of the minima, and the weight in the other electronic states, must go to zero.

An electronic operator does not act on $q$. In the limit its matrix elements are therefore averages of $\langle n|O|n\rangle$ over the minima, weighted with the amplitudes of the two states. Since $\mathbf n$ is real,

$$\langle n|\Lambda_\theta|n\rangle=\tfrac12(3n_z^2-1),\qquad \langle n|O_\xi|n\rangle=2n_yn_z,\qquad \langle n|\ell_x|n\rangle=0.\tag{4}$$

The last entry already gives $K(T_1)\to0$ in both models.

## 4. Four trigonal wells

**Levels.** For two different wells $c=-\tfrac13$ and $\sigma=e^{-2g^2/3}$. The overlap is $S=-\tfrac13\sigma$, and (3) gives the Hamiltonian element $\hbar\omega(e_0S+t)$ with $t=\tfrac29g^2\sigma>0$.

All pairs of wells are equivalent. The symmetric combination $\sum_i\Phi_i$ is a singlet $A$. The three combinations with amplitudes $n_{i,x}$, $n_{i,y}$, $n_{i,z}$ are orthogonal to it and form the triplet $T$. Their energies are

$$\frac{E_A}{\hbar\omega}=e_0+\frac{3t}{1+3S},\qquad \frac{E_T}{\hbar\omega}=e_0-\frac{t}{1-S},$$

$$E_A-E_T=\frac{4t\,\hbar\omega}{(1+3S)(1-S)}=\frac{8g^2\sigma\,\hbar\omega}{9(1-\sigma)(1+\sigma/3)}>0 .$$

In the span of these four states the triplet is the ground level and the singlet lies above it. The negative electronic overlap $c$ fixes this order.

**Ham factors.** Since $\sum_in_{i,y}^2=\tfrac43$, the triplet states are

$$|Y\rangle=\frac{\sqrt3}{2\sqrt{1-S}}\sum_in_{i,y}\Phi_i,$$

and similarly for $|X\rangle$ and $|Z\rangle$. Split the matrix element of $O_\xi$ into terms within one well and terms between wells. The first part is

$$\tfrac34\sum_in_{i,y}n_{i,z}\,(2n_{i,y}n_{i,z})=\tfrac34\cdot4\cdot\tfrac29=\tfrac23 .$$

The second part carries the factor $\sigma$. To find its coefficient, note that $\sum_in_{i,y}|n_i\rangle=\tfrac43|y\rangle$. With $\sigma$ set to 1 the full double sum is thus $\tfrac34\cdot\tfrac{16}{9}=\tfrac43$, which leaves $\tfrac43-\tfrac23=\tfrac23$ between wells. Dividing by $1-S=1+\sigma/3$,

$$K(T_2)=\frac23\,\frac{1+\sigma}{1+\sigma/3}.$$

For $\Lambda_\theta$ and $\ell_x$ the terms within a well vanish by (4), because $n_{i,z}^2=\tfrac13$. The whole sum $\tfrac43$ then stands between wells:

$$K(E)=K(T_1)=\frac43\,\frac{\sigma}{1+\sigma/3}.$$

As $g\to\infty$, $\sigma\to0$ and

$$K(T_2)\to\tfrac23,\qquad K(E)\to0,\qquad K(T_1)\to0 .$$

**Shape of the wells.** The limits do not depend on the Gaussian trial functions. Second-order perturbation theory about a well gives the squared frequency $\omega^2$ along $d$ and $\tfrac23\omega^2$ across it. Each well is thus an isolated quadratic minimum with a non-degenerate ground state. The four true well states have equal shapes by symmetry, the triplet has the same amplitudes $n_{i,I}$, and the overlaps between wells vanish in the limit. The terms within a well are again fixed by (4).

## 5. The trough of the D-mode case

**Topology.** By (2), $d(\mathbf n)=d(\mathbf n')$ requires $c^2=1$. A point of the trough therefore corresponds to a pair $\pm\mathbf n$, and the trough is a sphere with opposite points identified. A low vibronic state has the form

$$\Psi=f(\mathbf n)\,|n\rangle\,\rho,$$

where $\rho$ is the ground state of the three coordinates transverse to the trough. At one $q$ the state must have one value, so $f(-\mathbf n)|{-n}\rangle=f(\mathbf n)|n\rangle$. Since $|{-n}\rangle=-|n\rangle$, the function $f$ is odd.

With equal coupling, $H$ is invariant under joint rotations of the electron and the five modes. Such a rotation turns the argument of $f$, so the levels have $f=Y_{LM}(\mathbf n)$. The parity of $Y_{LM}$ is $(-1)^L$, and $L$ must be odd.

**Energies.** Two neighbouring points of the trough whose vectors enclose a small angle $\gamma$ are separated by

$$|\Delta q|^2=g^2|d-d'|^2=3g^2\sin^2\gamma\to3g^2\gamma^2 .$$

The kinetic energy $\tfrac12\hbar\omega\sum_kp_k^2$ along the trough is therefore that of a rotor with dimensionless inertia $3g^2$. The term with one derivative of $|n\rangle$ drops out, because $\langle n|\partial n\rangle=0$ for real unit vectors. The term with $\langle\partial n|\partial n\rangle$ and the transverse zero-point energy are the same at every $\mathbf n$ by rotational invariance. To leading order in $1/g^2$ for the part that depends on $L$,

$$E_L=E_c+\hbar\omega\,\frac{L(L+1)}{6g^2},\qquad L=1,3,5,\dots$$

with $E_c$ independent of $L$. The ground level has $L=1$. It is a triplet that transforms like $x,y,z$, and the next level lies higher by

$$E_3-E_1=\frac{5\hbar\omega}{3g^2}=\frac{5(\hbar\omega)^2}{6E_{JT}} .\tag{5}$$

**Ham factors.** For $L=1$ the amplitudes are $f_I=\sqrt{3/4\pi}\;n_I$, normalised on the full sphere. This counts each point of the trough twice, in the norm and in the matrix elements alike. With (4) and the spherical averages $\langle n_z^2\rangle=\tfrac13$, $\langle n_z^4\rangle=\tfrac15$ and $\langle n_y^2n_z^2\rangle=\tfrac1{15}$,

$$K(T_2)\to3\,\langle n_yn_z\cdot2n_yn_z\rangle=\tfrac6{15}=\tfrac25,$$

$$K(E)\to3\,\big\langle n_z^2\cdot\tfrac12(3n_z^2-1)\big\rangle=\tfrac32\big(\tfrac35-\tfrac13\big)=\tfrac25,$$

$$K(T_1)\to0 .$$

**A relation between the two cases.** In both models the triplet amplitudes are proportional to $n_I$ on the minima. Put $m=\langle n_y^2n_z^2\rangle$, averaged over the minima. Then $K(T_2)=6m$. Cubic symmetry and $|\mathbf n|=1$ give $\langle n_z^4\rangle=\tfrac13-2m$, so $K(E)=1-9m$. Eliminating $m$,

$$K(T_2)=\tfrac23\big[1-K(E)\big] .$$

The wells have $m=\tfrac19$ and the trough has $m=\tfrac1{15}$. Both pairs of limits satisfy the relation.

## 6. Illustration: a strained F⁺ centre in CaO

Take the excited orbital triplet of the F⁺ centre in CaO as a $T\otimes d$ model. For the mode I assume the wavenumber of the transverse optical phonon, 311 cm⁻¹ (compiled value, S. C. Rakesh Roshan 2021), so that $\hbar\omega$ is 38.6 meV. I also assume a relaxation energy $E_{JT}$ of 0.25 eV. This gives $g^2=2E_{JT}/\hbar\omega$ = 13.0, and by (5) the $L=3$ level lies 4.96 meV above the ground triplet.

Apply a tensile stress $s$ of 0.1 GPa along [001]. Hooke's law for a cubic crystal gives the tetragonal strain

$$e_\theta=e_{zz}-\tfrac12(e_{xx}+e_{yy})=\frac{s}{C_{11}-C_{12}} .$$

With the compiled room-temperature constants $C_{11}$ = 219.4 GPa and $C_{12}$ = 58.1 GPa (Sergio Speziale 2006), $e_\theta$ is 6.20 × 10⁻⁴.

Let the strain act on the electron as $W=D\,e_\theta\Lambda_\theta$, with an assumed deformation potential $D$ of 1 eV. Without lattice coupling, $|z\rangle$ would lie above $|x\rangle,|y\rangle$ by $\tfrac32De_\theta$, which is 0.930 meV. In the vibronic triplet $W$ is multiplied by $K(E)$. With the limiting value $\tfrac25$, the first-order splitting is

$$\delta=K(E)\cdot\tfrac32De_\theta=\frac{3}{5}\,\frac{D\,s}{C_{11}-C_{12}},$$

or 0.372 meV. This is less than a tenth of the distance to the $L=3$ level. A deformation potential read from such a splitting without the Ham factor would come out as $\tfrac25D$, that is 0.400 eV in this model.